# Analytic Hartree–Fock Hessian and Frequency Errors from Omitted Terms

A closed-shell molecule is treated by restricted Hartree–Fock (RHF) theory in real, atom-centred basis functions \(\chi_\mu\) that move with their nuclei. Hartree atomic units are used, and nuclei are points. The labels \(x,y\) denote nuclear Cartesian coordinates, each belonging to one atom and one direction. Occupied orbitals are \(i,j\), virtual orbitals \(a,b\), and \(C_o,C_v\) are their coefficient matrices. Define

\[
A\cdot B=\sum_{\mu\nu}A_{\mu\nu}B_{\mu\nu},\quad P=2C_oC_o^T,\quad G[D]=J[D]-\tfrac12K[D],
\]

with \(J_{\mu\nu}=\sum(\mu\nu|\lambda\sigma)D_{\lambda\sigma}\) and \(K_{\mu\nu}=\sum(\mu\lambda|\nu\sigma)D_{\lambda\sigma}\). The energy and the Fock matrix are

\[
E=V_{nn}+P\cdot h+\tfrac12P\cdot G[P],\qquad F=h+G[P],
\]

where \(h\) holds the kinetic energy and nuclear attraction. The orbitals satisfy \(FC_o=SC_o\varepsilon\) and \(C_o^TSC_o=1\), with \(S\) the overlap matrix and \(\varepsilon\) the diagonal matrix of occupied energies. The SCF solution is assumed converged and stable.

**(a) How do the integrals change when a nucleus moves?**

*Solution.* Since \(\chi_\mu\) depends on \(\mathbf r-\mathbf R\), moving its nucleus gives \(-\partial\chi_\mu\), where \(\partial\) is the electronic derivative in the same direction. Let \(m^x_\mu=1\) if \(\chi_\mu\) sits on the atom of \(x\), and 0 otherwise. Then

\[
S^x_{\mu\nu}=-m^x_\mu(\partial\mu|\nu)-m^x_\nu(\mu|\partial\nu).
\]

Kinetic integrals follow the same rule, and two-electron integrals have four such terms.

In the attraction to nucleus \(K\), the operator \(f=1/|\mathbf r-\mathbf R_K|\) also moves. Integration by parts, with vanishing boundary terms, gives

\[
\frac{\partial}{\partial R_K}\int\chi_\mu\chi_\nu f
=-\int\chi_\mu\chi_\nu\,\partial f
=+\int\partial(\chi_\mu\chi_\nu)\,f .
\]

Each function therefore carries the total weight \(w^x_\mu=\delta_{Kx}-m^x_\mu\), where \(\delta_{Kx}=1\) if \(x\) belongs to nucleus \(K\). A second derivative applies the rule twice:

\[
(w^x_\mu\partial^x_\mu+w^x_\nu\partial^x_\nu)(w^y_\mu\partial^y_\mu+w^y_\nu\partial^y_\nu),
\]

where a subscript on \(\partial\) names the function acted upon. The resulting four terms include the mixed ones, with one derivative on each function.

Below, \(h^x\), \(S^x\) and \(G^x[D]\) contain differentiated integrals with \(D\) held fixed. The skeleton derivative of the Fock matrix is \(F^{(x)}=h^x+G^x[P]\).

**(b) Find the gradient without using derivatives of the orbitals.**

*Solution.* Permutation symmetry of the integrals gives \(D\cdot G[D']=D'\cdot G[D]\). Differentiating both factors \(P\) in the repulsion therefore gives \(P^x\cdot G[P]\), and

\[
E^x=V_{nn}^x+P\cdot h^x+\tfrac12P\cdot G^x[P]+P^x\cdot F .
\]

Since \(P^x=2(C_o^xC_o^T+C_oC_o^{xT})\) and \(F\) is symmetric,

\[
P^x\cdot F=4\,\mathrm{tr}(C_o^{xT}FC_o)=4\,\mathrm{tr}(C_o^{xT}SC_o\varepsilon).
\]

Differentiated orthonormality reads

\[
C_o^{xT}SC_o+C_o^TSC_o^x=-C_o^TS^xC_o .
\]

Multiply by \(\varepsilon\) and take the trace. The two terms on the left are equal, so \(2\,\mathrm{tr}(C_o^{xT}SC_o\varepsilon)=-\mathrm{tr}(\varepsilon C_o^TS^xC_o)\). With the energy-weighted density

\[
W=2C_o\varepsilon C_o^T=\tfrac12PFP,
\]

this gives \(P^x\cdot F=-W\cdot S^x\), and

\[
E^x=V_{nn}^x+P\cdot h^x+\tfrac12P\cdot G^x[P]-W\cdot S^x .
\]

The last term is the overlap part of the Pulay force. Basis motion also enters \(h^x\) and \(G^x\), so "Pulay terms" in the wider sense include more than this. Where Pulay terms are omitted below, only the overlap part is dropped; \(h^x\) and \(G^x\) keep their basis motion.

**(c) Differentiate once more. Which new quantities are required?**

*Solution.* Apply the product rule to each term. The two density factors in \(\tfrac12P\cdot G^x[P]\) contribute equally, giving \(P^y\cdot G^x[P]\), which joins \(P^y\cdot h^x\) to form \(P^y\cdot F^{(x)}\):

\[
\boxed{E^{xy}=V_{nn}^{xy}+P\cdot h^{xy}+\tfrac12P\cdot G^{xy}[P]-W\cdot S^{xy}+P^y\cdot F^{(x)}-W^y\cdot S^x}
\]

The first four terms form the skeleton Hessian, written \(K^{xy}\) below. The last two need the first-order densities \(P^y\) and \(W^y\). Stationarity removed the orbital response from the gradient, but it does not remove it from the derivative of the gradient.

**(d) Derive the equations that determine \(P^y\) and \(W^y\).**

*Solution.* Expand \(C^y=CU^y\) in the complete set of molecular orbitals. Orbital-basis matrices are written with orbital subscripts, such as \(S^y_{ai}\). Orthonormality requires \(U^y_{ij}+U^y_{ji}=-S^y_{ij}\). Only this symmetric combination enters the density, so the occupied block contributes

\[
P^y_{oo}=-2C_oS^y_{oo}C_o^T .
\]

The choice \(U^y_{ij}=-\tfrac12S^y_{ij}\) is sufficient. Writing \(U\) for the virtual–occupied block of \(U^y\),

\[
P^y=P^y_{oo}+Q,\qquad Q=2(C_vUC_o^T+C_oU^TC_v^T).
\]

Now differentiate \(FC_o=SC_o\varepsilon\) and project with \(C_v^T\). The term containing \(\varepsilon^y\) vanishes because \(C_v^TSC_o=0\), even if \(\varepsilon^y\) is not diagonal. What remains is

\[
F^y_{ai}+\varepsilon_aU_{ai}=S^y_{ai}\varepsilon_i+U_{ai}\varepsilon_i,
\qquad F^y=F^{(y)}+G[P^y].
\]

For the rotation density \(Q\), the Coulomb part is \(4(ai|bj)U_{bj}\), summed over \(b,j\). The exchange part is \(-\tfrac12\cdot2[(ab|ij)+(aj|ib)]U_{bj}\). Collecting the terms in \(U\) gives the coupled-perturbed equations

\[
AU^y=-B^y,\qquad B^y_{ai}=F^{(y)}_{ai}-\varepsilon_iS^y_{ai}+G[P^y_{oo}]_{ai},
\]
\[
A_{ai,bj}=(\varepsilon_a-\varepsilon_i)\delta_{ab}\delta_{ij}+4(ai|bj)-(ab|ij)-(aj|ib).
\]

They are coupled because each rotation changes the mean field felt by the others. Finally, \(W=\tfrac12PFP\) holds along the whole family of SCF solutions, so

\[
W^y=\tfrac12(P^yFP+PF^yP+PFP^y).
\]

If \(A\) acquires a zero eigenvalue, these equations no longer fix \(U\) uniquely. The response diverges as that point is approached if \(B^y\) keeps a component along the zero mode.

**(e) If the orbitals are re-orthonormalized but not allowed to rotate into the virtual space, can the force constant become too small?**

*Solution.* Take one direction \(x\), and keep the reference \(\varepsilon\) fixed in

\[
L(x,C_o)=E(x,C_o)-2\,\mathrm{tr}\,\varepsilon(C_o^TSC_o-1).
\]

Along any orthonormal path \(L=E\). At the reference, \(\partial L/\partial C_o=4FC_o-4SC_o\varepsilon=0\), so second derivatives of \(C_o\) do not contribute. With \(C_o'\) the first derivative of the coefficients and \(P'=2(C_o'C_o^T+C_oC_o'^T)\), the curvature is

\[
\begin{aligned}
E''={}&K^{xx}+2P'\cdot F^{(x)}-8\,\mathrm{tr}(\varepsilon C_o'^TS^xC_o)\\
&+4\,\mathrm{tr}(C_o'^TFC_o')-4\,\mathrm{tr}(\varepsilon C_o'^TSC_o')+P'\cdot G[P'].
\end{aligned}
\]

The first line contains the pure geometric derivative and twice the mixed derivative. The second is the quadratic variation: the second derivative of the density is \(4C_o'C_o'^T\) when \(C_o\) changes linearly.

Insert \(C_o'=-\tfrac12C_oS^x_{oo}+C_vU\). First set \(U=0\), which corresponds to symmetric re-orthonormalization of the old occupied coefficients. The two quadratic traces cancel by cyclicity, leaving

\[
E''_{\rm fr}=K^{xx}-4\,\mathrm{tr}(S^x_{oo}F^{(x)}_{oo})
+4\,\mathrm{tr}(\varepsilon S^x_{oo}S^x_{oo})+P^x_{oo}\cdot G[P^x_{oo}] .
\]

Now restore \(U\). For any symmetric \(M\), \(Q\cdot M=4\sum_{ai}U_{ai}M_{ai}\). The linear terms are therefore

\[
8\sum_{ai}U_{ai}\{F^{(x)}_{ai}-\varepsilon_iS^x_{ai}+G[P^x_{oo}]_{ai}\}=8U\cdot B^x .
\]

The quadratic terms are \(4\sum(\varepsilon_a-\varepsilon_i)U_{ai}^2+Q\cdot G[Q]=4U\cdot AU\). Here the dot between virtual–occupied arrays sums over \(a,i\). Thus

\[
E''(U)=E''_{\rm fr}+8U\cdot B^x+4U\cdot AU .
\]

Setting the derivative with respect to \(U\) to zero recovers \(AU=-B^x\). Substitution gives \(-8B^x\cdot A^{-1}B^x+4B^x\cdot A^{-1}B^x\), so

\[
E^{xx}=E''_{\rm fr}-4B^x\cdot A^{-1}B^x .
\]

For a stable solution with positive definite \(A\), relaxation lowers the curvature or leaves it unchanged. Freezing the rotation therefore cannot make this force constant too small. The bound belongs to the re-orthonormalized path. It does not cover the skeleton alone, whose fixed coefficients generally violate orthonormality after a displacement.

An uncoupled approximation replaces \(A\) by \(\Delta_{ai,bj}=(\varepsilon_a-\varepsilon_i)\delta_{ab}\delta_{ij}\), giving \(E''_{\rm fr}-4B^x\cdot\Delta^{-1}B^x\). This is not \(E''(U)\) evaluated at the uncoupled \(U\), because the quadratic term has also been changed. The variational bound therefore does not determine the sign of its error.

**(f) Would translational invariance reveal a missing overlap or response term? Is there another consistency condition?**

*Solution.* Sum a coordinate over all atoms in one direction. In (a), \(\sum_xm^x_\mu=1\), so the attraction weights add to \(1-1=0\). For the overlap, the sum is \(-\int\partial(\chi_\mu\chi_\nu)=0\). The kinetic and two-electron integrals are also unchanged by a common translation. Hence the summed \(S^y\) and \(F^{(y)}\) vanish, followed by \(P_{oo}^y\), \(B^y\), \(U^y\), \(P^y\) and \(W^y\). Each skeleton contribution vanishes separately as well. The acoustic sum rule, \(\sum_yE^{xy}=0\), therefore survives these omissions and cannot detect them.

A change in the zero of potential is more revealing. Add a constant \(c\) to the one-electron potential, so that \(h\to h+cS\). The orbitals and \(P\) stay fixed, while \(\varepsilon\to\varepsilon+c\) and \(W\to W+cP\). The Hessian changes by

\[
c\,(P\cdot S^{xy}-P\cdot S^{xy}+P^y\cdot S^x-P^y\cdot S^x)=0 .
\]

If the \(W\) terms are dropped, the negative terms disappear and this cancellation is lost. Similarly, \(F^{(y)}_{ai}-\varepsilon_iS^y_{ai}\) is unchanged by the shift, but \(F^{(y)}_{ai}\) alone changes by \(cS^y_{ai}\). Force constants without the overlap terms can therefore depend on an arbitrary zero of energy. The shift does not expose a missing response: the skeleton \(K^{xy}\), the frozen curvature and the uncoupled value are all unchanged by it. Rotational invariance is a further condition. At equilibrium the force constant for a displacement perpendicular to a diatomic bond must vanish. For the CO example in (g) the full Hessian gives zero, while the five truncated treatments give 0.38, 0.13, 0.23, 0.40 and −10.7 hartree/bohr², in the order of the table.

There is a limit in which overlap terms are rightly absent. If the basis functions are fixed in space, then \(S^x=0\) and \(G^x=0\), and \(h^x\) reduces to \(v^x\), the derivative of the nuclear attraction operator alone. The Hessian becomes

\[
E^{xy}=V_{nn}^{xy}+P\cdot v^{xy}-4v^x_{vo}\cdot A^{-1}v^y_{vo}.
\]

Orbital response remains necessary even there. For point nuclei, \(v^{xx}\) must be taken as the derivative of the integrals, as in (a). It then includes a contact term that adds \(4\pi Z\rho(\mathbf R)/3\) to \(P\cdot v^{xx}\), with \(\rho(\mathbf R)\) the electron density at the moving nucleus.

**(g) For \(^{12}\mathrm C^{16}\mathrm O\) at the RHF/cc-pVDZ level, how large are the frequency errors?**

*Solution.* The axial energy depends on \(z_{\rm O}-z_{\rm C}\) alone, so its Hessian is

\[
k\begin{pmatrix}1&-1\\-1&1\end{pmatrix}.
\]

Let \(s\) be the bond extension. The forces on C and O are \(+ks\) and \(-ks\), so \(\ddot s=-k(1/m_{\rm C}+1/m_{\rm O})s\). Therefore \(\omega=\sqrt{k/\mu}\), with \(1/\mu=1/m_{\rm C}+1/m_{\rm O}\).

At the computed equilibrium bond length, 2.0979 bohr, the contributions to \(k\) in hartree/bohr² are:

| Contribution | Value |
|---|---:|
| \(V_{nn}^{xx}\) | 10.3977 |
| \(P\cdot h^{xx}\) | −12.3299 |
| \(\tfrac12P\cdot G^{xx}[P]\) | 2.9188 |
| \(-W\cdot S^{xx}\) | −0.5018 |
| \(P^x\cdot F^{(x)}\) | 0.4390 |
| \(-W^x\cdot S^x\) | 0.6102 |

Before rounding, the first four sum to 0.4849, and the response terms raise this to \(k=1.5341\). With \(\mu=12498.1\) electron masses,

\[
\omega=\sqrt{1.5341/12498.1}=0.011079\ \text{hartree},
\]

or 2431.6 cm⁻¹. The second form gives the same force constant: \(0.4849+1.5315-0.4823=1.5341\), where the last two numbers are orthonormalization and orbital relaxation.

The geometry is held fixed while terms are omitted. Errors are relative to the full RHF/cc-pVDZ harmonic value, and i marks an imaginary frequency.

| Treatment | \(k\) (hartree/bohr²) | Wavenumber (cm⁻¹) | Error |
|---|---:|---:|---:|
| Full Hessian | 1.5341 | 2431.6 | — |
| No orbital rotation | 2.0164 | 2787.7 | +14.6% |
| Uncoupled response | 1.5500 | 2444.2 | +0.5% |
| Skeleton only | 0.4849 | 1367.0 | −43.8% |
| No \(W\cdot S\) terms | 1.4256 | 2344.0 | −3.6% |
| All overlap derivatives zero | −59.55 | 15150i | imaginary |

In the fifth row, \(P^y\) is still correct, but both explicit \(W\) terms are absent. Their sum is \(-0.5018+0.6102=0.1085\), using unrounded values. The frequency error of −88 cm⁻¹ is thus modest in this basis because two larger terms partly cancel. The balance is not general: at the re-optimized bond length the same omission gives −22.5% in aug-cc-pVDZ and +2.9% in cc-pVTZ. Without \(-W\cdot S^x\), the energy gradient at the true equilibrium would be 0.8393 hartree/bohr instead of zero. Both errors refer to the usual zero of potential, infinitely far from the molecule; the shift described in (f) would change them.

In the last row, overlap derivatives are removed from the response equations too. The remaining skeleton terms sum to 0.9866, so the faulty response contributes \(-59.55-0.99=-60.54\) hartree/bohr². The loss of invariance found in (f) shows that this source is inconsistent. About 50 of these 60.5 hartree/bohr² come from the two 1s core orbitals, and the size depends strongly on the basis: \(k\) for this row is about −232 hartree/bohr² in aug-cc-pVDZ and −624 in cc-pVTZ. The imaginary frequency does not indicate a physical instability.

The small uncoupled error is shown only for this molecule, coordinate and basis, and should not be assumed elsewhere; for F₂ in the same basis at 2.55 bohr the uncoupled force constant is 12.5% too high. Here the uncoupled relaxation, \(1.550041-2.016363=-0.466322\), lies close to the coupled value, −0.4823.

Finite differences of separately converged energies give 1.534093 hartree/bohr², matching the analytic force constant to the printed digits. The same test on the re-orthonormalized path gives 2.016363. At a stretched bond of 2.5 bohr, where the gradient is 0.3132 hartree/bohr, both methods give a curvature of 0.2760 hartree/bohr². The Hessian formula holds there too, but that curvature does not define a vibration about equilibrium.

These comparisons establish the derivatives of the chosen energy, not the accuracy of that energy. RHF/cc-pVDZ leaves out electron correlation and the rest of the basis, and the harmonic frequency leaves out anharmonicity. The values are not converged with basis: aug-cc-pVDZ gives 2.0991 bohr and 2403 cm⁻¹, and cc-pVTZ gives 2.0871 bohr and 2425 cm⁻¹. In these two bases the no-rotation error is +16.5% and +15.0%, and the skeleton error is about −49%. Further checks are made in the program.

## Computed results

```
Molecule and level: 12C16O, RHF/cc-pvdz
Basis functions: 28
Masses C, O: 12.0000000, 15.9949146 u
Reduced mass: 12498.104 electron masses
Equilibrium bond length: 2.097867 bohr
RHF energy: -112.75015062 hartree
Finite-difference step: 0.010 bohr
Lowest response-matrix eigenvalue: 0.322361 hartree
Contributions to the bond force constant, hartree/bohr^2:
  nuclear repulsion: 10.397703
  P.h^xx: -12.329899
  two-electron skeleton: 2.918803
  -W.S^xx: -0.501753
  P^x.F^(x): 0.439001
  -W^x.S^x: 0.610237
  orthonormalization: 1.531508
  orbital relaxation: -0.482270
Force constant (hartree/bohr^2), wavenumber and error (cm^-1);
a negative wavenumber denotes an imaginary frequency:
  full: 1.534093, 2431.58, +0.00
  no orbital rotation: 2.016363, 2787.70, +356.13
  uncoupled response: 1.550041, 2444.18, +12.61
  skeleton only: 0.484855, 1367.00, -1064.58
  no W.S terms: 1.425609, 2344.03, -87.55
  all overlap derivs zero: -59.551555, -15149.87, -17581.44
Finite-difference k, relaxed: 1.534093 hartree/bohr^2
Finite-difference k, no rotation: 2.016363 hartree/bohr^2
Finite-difference k, no W.S: 1.425609 hartree/bohr^2
Gradient at equilibrium: 2.6e-10 hartree/bohr
Gradient there without -W.S^x: 0.839296 hartree/bohr
Largest error in P^x: 3.8e-08 bohr^-1
Largest error in W^x: 3.2e-08 hartree/bohr
Largest sum-rule error, all variants: 1.6e-12 hartree/bohr^2
Stretched bond length: 2.500 bohr
  gradient, analytic: 0.313233 hartree/bohr
  gradient, finite difference: 0.313233 hartree/bohr
  k, analytic: 0.276011 hartree/bohr^2
  k, finite difference: 0.276011 hartree/bohr^2
```
